# Bloch's Three-Halves Law from Magnons with a Quadratic Dispersion: a numerical check

```python
"""Bloch's law for a cubic ferromagnet, tested from its definition.

Claim: as T -> 0 the fractional magnetization loss is
    (v0/S) * zeta(3/2) * (kT/(4 pi D))**1.5
D: spin-wave stiffness (eV A^2), with magnon energy D k^2 at small k
S: spin per site, v0: volume per spin (A^3), kT: thermal energy (eV)
The lattice is bcc with nearest-neighbour Heisenberg exchange J and
cubic edge a. J S = D/a^2. Lengths are in angstrom (A).
"""
from itertools import combinations_with_replacement, product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, zeta
from mpmath import polylog, exp as mpexp, re as mpre

kB = const.k / const.e                                  # eV/K
muB = const.physical_constants["Bohr magneton in eV/T"][0]
muB_SI = const.physical_constants["Bohr magneton"][0]

# Rough typical values for bcc iron
a, D, moment, g_factor = 2.87, 0.28, 2.2, 2.0
S = moment / g_factor
v0 = a**3 / 2
T_room = 300.0
kT_room = kB * T_room
z32, z52 = zeta(1.5), zeta(2.5)


def bloch_density(kT, gap=0.0):
    """Magnons per A^3 for energy gap + D k^2."""
    factor = z32 if gap == 0 else float(mpre(polylog(1.5, mpexp(-gap / kT))))
    return factor * (kT / (4 * np.pi * D))**1.5


def bloch_loss(T):
    return v0 * bloch_density(kB * T) / S


# ---- Exact spin Hamiltonian on a periodic bcc cluster, S = 1, J = 1 ----
L = 3
sites = [p for p in product(range(2 * L), repeat=3)
         if len({c % 2 for c in p}) == 1]
site_index = {p: i for i, p in enumerate(sites)}
deltas = np.array(list(product((-1, 1), repeat=3)))     # units of a/2
bonds = []
for p in sites:
    if p[0] % 2 == 0:
        for d in deltas:
            q = tuple(int((p[c] + d[c]) % (2 * L)) for c in range(3))
            bonds.append((site_index[p], site_index[q]))
bonds_at = [[] for _ in sites]
for b, (i, j) in enumerate(bonds):
    bonds_at[i].append(b)
    bonds_at[j].append(b)

Sz = np.diag([1.0, 0.0, -1.0])
Sp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
pair_dot = np.kron(Sz, Sz) + 0.5 * (np.kron(Sp, Sp.T) + np.kron(Sp.T, Sp))
bond_energy = np.eye(9) - pair_dot                      # zero when aligned
assert np.allclose(bond_energy[:, 0], 0)


def sector_hamiltonian(deviations):
    """Excitation Hamiltonian with a fixed number of spin deviations."""
    states = list(combinations_with_replacement(range(len(sites)), deviations))
    index = {s: n for n, s in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    for col, state in enumerate(states):
        for b in {b for s in state for b in bonds_at[s]}:
            i, j = bonds[b]
            old = 3 * state.count(i) + state.count(j)
            rest = [s for s in state if s not in (i, j)]
            for new in range(9):
                if abs(bond_energy[new, old]) > 1e-12:
                    target = rest + [i] * (new // 3) + [j] * (new % 3)
                    H[index[tuple(sorted(target))], col] += bond_energy[new, old]
    return H


def neighbour_sum(ka):
    """Sum over neighbours of 1 - cos(k.delta); ka is k times a."""
    return np.sum(2 * np.sin(0.25 * np.asarray(ka) @ deltas.T)**2, axis=-1)


one_exact = np.linalg.eigvalsh(sector_hamiltonian(1))
wave_numbers = np.array(list(product(range(L), range(L), range(2 * L))))
one_formula = np.sort(neighbour_sum(2 * np.pi * wave_numbers / L))
dispersion_error = np.max(np.abs(one_exact - one_formula))
assert dispersion_error < 1e-9
for direction in ([1, 0, 0], [1, 1, 0], [1, 2, 3]):
    ka = 0.01 * np.array(direction) / np.linalg.norm(direction)
    assert abs(neighbour_sum(ka) / 0.01**2 - 1) < 1e-4

# Two magnons: mean interaction shift, then closeness to free bosons
two_exact = np.linalg.eigvalsh(sector_hamiltonian(2))
N = len(sites)
free_pairs, shifts = [], []
for m in range(N):
    for n in range(m, N):
        free_pairs.append(one_formula[m] + one_formula[n])
        weight = 0.5 if m == n else 1.0
        shifts.append(-weight * one_formula[m] * one_formula[n] / (8 * N))
free_pairs = np.array(free_pairs)
mean_shift_exact = np.mean(two_exact) - np.mean(free_pairs)
mean_shift_formula = np.mean(shifts)
assert abs(mean_shift_exact / mean_shift_formula - 1) < 1e-7


def pair_departure(temperature):
    return (np.exp(-two_exact / temperature).sum()
            / np.exp(-free_pairs / temperature).sum() - 1)


departure_cold, departure_warm = pair_departure(1.0), pair_departure(2.0)
assert 0 < departure_cold < 0.2 * departure_warm < 0.2 * 0.05

# ---- Density of states by counting modes in a periodic box ----
box = 1000.0
axis = np.arange(-40, 41)**2
n2 = axis[:, None, None] + axis[None, :, None] + axis[None, None, :]
counted = np.count_nonzero((n2 >= 30**2) & (n2 < 40**2))
unit = D * (2 * np.pi / box)**2
expected = box**3 * quad(lambda E: np.sqrt(E) / (4 * np.pi**2 * D**1.5),
                         unit * 30**2, unit * 40**2)[0]
assert abs(counted / expected - 1) < 0.005              # lattice-point noise

# ---- Bose integral and the exponent set by the density of states ----
bose_numeric = quad(lambda t: 2 * t * t / np.expm1(t * t), 0, 7)[0]
bose_formula = gamma(1.5) * z32
assert abs(bose_numeric / bose_formula - 1) < 1e-8


def exponent_for_dos(power):
    value = [quad(lambda E: E**power / np.expm1(E / t), 0, 100)[0]
             for t in (1.0, 2.0)]
    return np.log2(value[1] / value[0])


exponent_root, exponent_square = exponent_for_dos(0.5), exponent_for_dos(2)
assert abs(exponent_root - 1.5) < 1e-5 and abs(exponent_square - 3) < 1e-5

# ---- Full Brillouin-zone average for the bcc band ----
# Symmetry folds the zone to one octant, with both signs of the cosine
# product. A cubic change of variable resolves the point k = 0.
x, w = np.polynomial.legendre.leggauss(80)
x, w = (x + 1) / 2, w / 2
u, wu = np.pi / 2 * x**3, 3 * x**2 * w
cu, su = np.cos(u), 2 * np.sin(u / 2)**2
c1, c2 = cu[:, None, None], cu[None, :, None]
low = su[:, None, None] + c1 * su[None, :, None] + c1 * c2 * su[None, None, :]
high = 2 - low
weights = wu[:, None, None] * wu[None, :, None] * wu[None, None, :]
band_scale = 8 * D / a**2


def lattice_average(T):
    """Magnons per spin, and the same weighted by E/band_scale."""
    n_low = 1 / np.expm1(band_scale * low / (kB * T))
    n_high = 1 / np.expm1(band_scale * high / (kB * T))
    number = 0.5 * np.sum(weights * (n_low + n_high))
    weighted = 0.5 * np.sum(weights * (n_low * low + n_high * high))
    return number, weighted


def curvature_correction(T):
    return 9 / 64 * a**2 * kB * T / D * z52 / z32


T_cold = 20.0
cold_ratio = lattice_average(T_cold)[0] / S / bloch_loss(T_cold)
assert abs(cold_ratio - 1) < 0.01
assert abs((cold_ratio - 1) / curvature_correction(T_cold) - 1) < 0.05


def lattice_exponent(T):
    up, down = lattice_average(1.01 * T)[0], lattice_average(T / 1.01)[0]
    return np.log(up / down) / (2 * np.log(1.01))


exponent_cold, exponent_room = lattice_exponent(T_cold), lattice_exponent(T_room)
assert abs(exponent_cold - 1.5) < 0.01
room_number, room_weighted = lattice_average(T_room)
room_lattice_loss = room_number / S

# ---- Neglected effects at room temperature ----
softening = room_weighted / S
interaction_change = (1 - softening)**-1.5 - 1
softer_D_change = 0.9**-1.5 - 1

gap_1T = g_factor * muB * 1.0
kmax = np.sqrt(45 * kT_room / D)
gapped_numeric = quad(
    lambda k: k * k / (2 * np.pi**2) / np.expm1((D * k * k + gap_1T) / kT_room),
    0, kmax, points=[0.02, 0.1, 0.5], limit=200)[0]
assert abs(gapped_numeric / bloch_density(kT_room, gap_1T) - 1) < 1e-6
gap_change = bloch_density(kT_room, gap_1T) / bloch_density(kT_room) - 1

# Dipolar mixing: check the thermal occupation in a truncated boson space
A_test, B_test, dim = 1.0, 0.4, 120
lower = np.diag(np.sqrt(np.arange(1, dim)), 1)
number_op = np.diag(np.arange(dim, dtype=float))
H_test = ((A_test + B_test) * number_op
          + B_test / 2 * (lower @ lower + lower.T @ lower.T))
levels, vectors = np.linalg.eigh(H_test)
occupation = np.arange(dim) @ vectors**2
boltzmann = np.exp(-(levels - levels[0]))
thermal_part = occupation @ boltzmann / boltzmann.sum() - occupation[0]
E_test = np.sqrt(A_test * (A_test + 2 * B_test))
assert abs(thermal_part - (A_test + B_test) / E_test / np.expm1(E_test)) < 1e-6

M0 = moment * muB_SI / (v0 * 1e-30)                     # A/m
mu0M = const.mu_0 * M0
xg, wg = np.polynomial.legendre.leggauss(200)
xg, wg = (xg + 1) / 2, wg / 2


def dipolar_density(dipole_energy):
    k = (kmax * xg**2)[:, None]
    wk = (2 * kmax * xg * wg)[:, None]
    A = D * k**2
    B = 0.5 * dipole_energy * (1 - xg[None, :]**2)
    E = np.sqrt(A * (A + 2 * B))
    integrand = k**2 / (2 * np.pi**2) * (A + B) / E / np.expm1(E / kT_room)
    return np.sum(wk * wg[None, :] * integrand)


assert abs(dipolar_density(0.0) / bloch_density(kT_room) - 1) < 1e-6
dipole_energy = g_factor * muB * mu0M
dipolar_change = dipolar_density(dipole_energy) / bloch_density(kT_room) - 1

# Film with free surfaces: standing waves across the thickness, in the
# long-wave form D k^2. Dipolar forces are left out, although mu0 M is far
# larger than the field here, so this is not an estimate for a real iron film.
film_field = 0.1
film_gap = g_factor * muB * film_field
sheet_numeric = quad(
    lambda k: k / (2 * np.pi) / np.expm1((D * k * k + film_gap) / kT_room),
    0, kmax, points=[0.005, 0.02, 0.1, 0.5], limit=200)[0]
sheet_prefactor = kT_room / (4 * np.pi * D)
sheet_formula = -sheet_prefactor * np.log(-np.expm1(-film_gap / kT_room))
assert abs(sheet_numeric / sheet_formula - 1) < 1e-6


def film_density(thickness):
    p = np.arange(20000)
    energy = film_gap + D * (np.pi * p / thickness)**2
    return (-sheet_prefactor / thickness
            * np.sum(np.log(-np.expm1(-energy / kT_room))))


bulk_same_gap = bloch_density(kT_room, film_gap)
assert abs(film_density(5000.0) / bulk_same_gap - 1) < 0.01
film_thickness = 100.0
film_change = film_density(film_thickness) / bulk_same_gap - 1

coefficient = bloch_loss(1.0)
room_loss = bloch_loss(T_room)
full_loss_T = coefficient**(-2 / 3)

print("INPUTS: rough typical values for bcc iron")
print(f"cubic edge a = {a:.2f} A; stiffness D = {D:.2f} eV A^2")
print(f"moment = {moment:.1f} Bohr magnetons; g = {g_factor:.1f}")
print(f"effective spin S = {S:.2f}; volume per spin = {v0:.3f} A^3")
print("TESTS ON A BCC CLUSTER, S = 1, energies in J")
print(f"number of spins = {N}; two-magnon states = {len(two_exact)}")
print(f"largest one-magnon energy error = {dispersion_error:.1e} J")
print(f"mean two-magnon shift, exact = {mean_shift_exact:.6f} J")
print(f"mean two-magnon shift, formula = {mean_shift_formula:.6f} J")
print(f"pair sum excess over free bosons, kT=1J: {100*departure_cold:.4f} %")
print(f"pair sum excess over free bosons, kT=2J: {100*departure_warm:.4f} %")
print("DENSITY OF STATES AND BOSE INTEGRAL")
print(f"modes counted in shell = {counted}; formula = {expected:.0f}")
print(f"zeta(3/2) = {z32:.6f}; Gamma(3/2) = {gamma(1.5):.6f}")
print(f"Bose integral, quadrature = {bose_numeric:.6f}")
print(f"Bose integral, formula = {bose_formula:.6f}")
print(f"temperature exponent for DOS ~ sqrt(E) = {exponent_root:.4f}")
print(f"temperature exponent for DOS ~ E^2 = {exponent_square:.4f}")
print("BLOCH LAW FOR THE EXAMPLE")
print(f"thermal energy at {T_room:.0f} K = {kT_room:.6f} eV")
print(f"kT/(4 pi D) at {T_room:.0f} K = {sheet_prefactor:.6f} A^-2")
print(f"magnon density at {T_room:.0f} K = {bloch_density(kT_room):.4e} A^-3")
print(f"magnons per spin at {T_room:.0f} K = {v0*bloch_density(kT_room):.5f}")
print(f"wavelength where D k^2 = kT: {2*np.pi*np.sqrt(D/kT_room):.2f} A")
print(f"Bloch coefficient = {coefficient:.4e} K^-3/2")
for T in (20.0, 77.0, 150.0, 300.0):
    lattice_loss = lattice_average(T)[0] / S
    print(f"T = {T:.0f} K: loss, Bloch = {100*bloch_loss(T):.4f} %; "
          f"full band = {100*lattice_loss:.4f} %")
print(f"saturation magnetization at T=0 = {M0/1000:.1f} kA/m")
print(f"magnetization drop at {T_room:.0f} K = {room_loss*M0/1000:.2f} kA/m")
print(f"Bloch law extrapolated to total loss: {full_loss_T:.0f} K")
print(f"full-band local exponent at {T_cold:.0f} K = {exponent_cold:.4f}")
print(f"full-band local exponent at {T_room:.0f} K = {exponent_room:.4f}")
print(f"NEGLECTED EFFECTS AT {T_room:.0f} K: relative change of the Bloch-law loss")
print(f"band energy scale 8 D/a^2 = {band_scale:.4f} eV")
print(f"band curvature, first correction = "
      f"{100*curvature_correction(T_room):+.2f} %")
print(f"band curvature, full band = {100*(room_lattice_loss/room_loss-1):+.2f} %")
print(f"first-order interaction softening of magnon energies = {100*softening:.3f} %")
print(f"loss change from that softening = {100*interaction_change:+.3f} %")
print(f"loss change if D is 10 percent smaller = {100*softer_D_change:+.2f} %")
print(f"gap from a 1 T field = {gap_1T:.4e} eV")
print(f"loss change from that gap, no dipolar forces = {100*gap_change:+.2f} %")
print(f"mu0 M = {mu0M:.3f} T; dipolar energy g muB mu0 M = {dipole_energy:.4e} eV")
print(f"loss change from dipolar forces = {100*dipolar_change:+.2f} %")
print(f"film thickness = {film_thickness/10:.0f} nm; field = {film_field:.1f} T")
print(f"film loss relative to bulk in same field, no dipolar forces = {100*film_change:+.2f} %")
print("finished without a failed check")
```

Running it gives:

```
INPUTS: rough typical values for bcc iron
cubic edge a = 2.87 A; stiffness D = 0.28 eV A^2
moment = 2.2 Bohr magnetons; g = 2.0
effective spin S = 1.10; volume per spin = 11.820 A^3
TESTS ON A BCC CLUSTER, S = 1, energies in J
number of spins = 54; two-magnon states = 1485
largest one-magnon energy error = 1.4e-14 J
mean two-magnon shift, exact = -0.145455 J
mean two-magnon shift, formula = -0.145455 J
pair sum excess over free bosons, kT=1J: 0.0659 %
pair sum excess over free bosons, kT=2J: 1.7017 %
DENSITY OF STATES AND BOSE INTEGRAL
modes counted in shell = 154800; formula = 154985
zeta(3/2) = 2.612375; Gamma(3/2) = 0.886227
Bose integral, quadrature = 2.315157
Bose integral, formula = 2.315157
temperature exponent for DOS ~ sqrt(E) = 1.5000
temperature exponent for DOS ~ E^2 = 3.0000
BLOCH LAW FOR THE EXAMPLE
thermal energy at 300 K = 0.025852 eV
kT/(4 pi D) at 300 K = 0.007347 A^-2
magnon density at 300 K = 1.6452e-03 A^-3
magnons per spin at 300 K = 0.01945
wavelength where D k^2 = kT: 20.68 A
Bloch coefficient = 3.4022e-06 K^-3/2
T = 20 K: loss, Bloch = 0.0304 %; full band = 0.0305 %
T = 77 K: loss, Bloch = 0.2299 %; full band = 0.2333 %
T = 150 K: loss, Bloch = 0.6250 %; full band = 0.6437 %
T = 300 K: loss, Bloch = 1.7679 %; full band = 1.8869 %
saturation magnetization at T=0 = 1726.1 kA/m
magnetization drop at 300 K = 30.52 kA/m
Bloch law extrapolated to total loss: 4421 K
full-band local exponent at 20 K = 1.5037
full-band local exponent at 300 K = 1.5816
NEGLECTED EFFECTS AT 300 K: relative change of the Bloch-law loss
band energy scale 8 D/a^2 = 0.2719 eV
band curvature, first correction = +5.49 %
band curvature, full band = +6.73 %
first-order interaction softening of magnon energies = 0.157 %
loss change from that softening = +0.236 %
loss change if D is 10 percent smaller = +17.12 %
gap from a 1 T field = 1.1577e-04 eV
loss change from that gap, no dipolar forces = -8.83 %
mu0 M = 2.169 T; dipolar energy g muB mu0 M = 2.5111e-04 eV
loss change from dipolar forces = -5.07 %
film thickness = 10 nm; field = 0.1 T
film loss relative to bulk in same field, no dipolar forces = +19.21 %
finished without a failed check
```
